\section*{Temperature dependence of the selectivity of a fluorine clean}

\paragraph{Premises and conventions.}
A deposit, solid 1, covers a second solid, solid 2, and one fluorine species converts both into volatile products. The etch rate $r_i$ is the speed at which the surface of solid $i$ recedes along its normal. The selectivity is the ratio of these speeds,
\begin{equation}
S=\frac{r_1}{r_2},
\label{eq:def}
\end{equation}
so that $S>1$ means that the deposit recedes faster than the solid beneath it. Both surfaces have the same absolute temperature $T>0$ and are exposed to the same gas. The attack is thermal, with activation energies $E_i>0$ that are counted per atom and do not depend on $T$. Boltzmann's constant is $k$, and the difference of the activation energies is taken in the order
\begin{equation}
\Delta E=E_2-E_1 .
\end{equation}

\subsection*{Problem 1. From the atom flux to the etch rate}

Fluorine atoms of mass $m$ that move toward a flat surface have the Maxwell distribution of a gas with number density $n$ and temperature $T_g$. A fraction $\gamma_i=g_i\exp(-E_i/kT)$ of the arriving atoms is consumed in etching solid $i$, where $g_i$ is a constant with $0<g_i\le 1$; the rest return to the gas. The solid contains $N_i$ silicon atoms per unit volume. Removing one of them, together with its share of the other element, consumes $\nu_i$ fluorine atoms.

(a) Find the flux $\Gamma$ of atoms onto the surface. (b) Find the etch rate. (c) Find $\nu_i$ for silicon nitride and silicon dioxide, taking the products to be $\mathrm{SiF_4}$, $\mathrm{N_2}$ and $\mathrm{O_2}$.

\paragraph{Solution.}
(a) Let $v$ be the velocity component toward the surface. Atoms with a given $v>0$ reach the surface within a time $dt$ if they start within a distance $v\,dt$ of it. Weighting $v$ with its normalised distribution gives
\begin{equation}
\Gamma=n\int_0^\infty v\,\sqrt{\frac{m}{2\pi kT_g}}\,
\exp\!\left(-\frac{mv^2}{2kT_g}\right)dv
=n\sqrt{\frac{kT_g}{2\pi m}} .
\label{eq:flux}
\end{equation}

(b) Per unit area and time, $\gamma_i\Gamma$ fluorine atoms are consumed and $\gamma_i\Gamma/\nu_i$ silicon atoms are removed. Each removed silicon atom frees a volume $1/N_i$. Hence
\begin{equation}
r_i=A_i\exp\!\left(-\frac{E_i}{kT}\right),
\qquad
A_i=\frac{g_i\,\Gamma}{\nu_iN_i}.
\label{eq:rate}
\end{equation}
The prefactor $A_i$ has the dimension of a speed. It is proportional to $n$, so the attack is of first order in atomic fluorine.

(c) The balanced net reactions are
\begin{equation}
\mathrm{Si_3N_4+12\,F\rightarrow 3\,SiF_4+2\,N_2},
\qquad
\mathrm{SiO_2+4\,F\rightarrow SiF_4+O_2}.
\label{eq:chem}
\end{equation}
Both consume four fluorine atoms per silicon atom, so $\nu_1=\nu_2=4$.

\subsection*{Problem 2. The selectivity}

Generalise the prefactors to $A_i=b_i\,n^{p_i}\varphi$. Here $b_i$ is a constant of solid $i$, $p_i$ is the reaction order, and $\varphi>0$ is a factor common to both solids that may depend on $T$ and $T_g$ but not on $n$.

(a) Find the condition under which $S$ is independent of $n$, and give $S$ in that case. (b) Determine how $S$ then varies with $T$ and which values it takes. (c) Evaluate $A_1/A_2$ for the mechanism of Problem 1.

\paragraph{Solution.}
(a) In the ratio \eqref{eq:def} the common factor $\varphi$ cancels:
\begin{equation}
S=\frac{b_1}{b_2}\,n^{p_1-p_2}\exp\!\left(\frac{E_2-E_1}{kT}\right),
\qquad
\frac{\partial\ln S}{\partial\ln n}=p_1-p_2 .
\end{equation}
The selectivity is therefore independent of $n$ if and only if the two orders are equal. Equal orders are a premise from here on. The ratio $A_1/A_2=b_1/b_2$ is then a constant, even where the separate prefactors depend on density and temperature, and
\begin{equation}
\boxed{S(T)=\frac{A_1}{A_2}\exp\!\left(\frac{E_2-E_1}{kT}\right)}
\label{eq:S}
\end{equation}

(b) Taking the logarithm and differentiating gives
\begin{equation}
\ln S=\ln\frac{A_1}{A_2}+\frac{\Delta E}{kT},
\qquad
\frac{d\ln S}{dT}=-\frac{\Delta E}{kT^2}.
\label{eq:log}
\end{equation}
Thus $\ln S$ is a linear function of $1/T$ with slope $\Delta E/k$, and $S\to A_1/A_2$ as $T\to\infty$. For $\Delta E>0$ the selectivity falls monotonically on heating and takes every value above $A_1/A_2$ once. For $\Delta E<0$ it rises monotonically and takes every value between zero and $A_1/A_2$ once. For $\Delta E=0$ it equals $A_1/A_2$ at every temperature. Heating thus shifts the ratio in favour of the solid with the larger activation energy.

(c) The flux cancels between the two prefactors of \eqref{eq:rate}, leaving
\begin{equation}
\frac{A_1}{A_2}=\frac{g_1\,\nu_2N_2}{g_2\,\nu_1N_1}.
\label{eq:ratio}
\end{equation}
The densities $N_i$ enter because $S$ compares thicknesses. The ratio of the numbers of silicon atoms removed per unit area and time is $(N_1/N_2)S$.

\subsection*{Problem 3. The temperature for a required selectivity}

A process requires a selectivity of at least $S_0>0$.

(a) Find the temperature $T_0$ at which $S=S_0$, and state when it exists. (b) For all signs of the parameters, find the temperatures at which $S\ge S_0$.

\paragraph{Solution.}
(a) Define the pure number
\begin{equation}
L=\ln\frac{S_0A_2}{A_1}.
\end{equation}
Subtracting $\ln S_0$ from the first of equations \eqref{eq:log} gives
\begin{equation}
\ln\frac{S}{S_0}=\frac{\Delta E}{kT}-L .
\label{eq:margin}
\end{equation}
For $L\ne0$ the right side vanishes at
\begin{equation}
\boxed{kT_0=\frac{E_2-E_1}{\ln(S_0A_2/A_1)}}
\label{eq:T0}
\end{equation}
This is an absolute temperature when its value is positive, that is, when $\Delta E$ and $L$ are both nonzero and have the same sign. The solution is unique because $S(T)$ is then strictly monotonic. If one of $\Delta E$ and $L$ vanishes and the other does not, \eqref{eq:margin} has no zero at finite $T$. If both vanish, $S=S_0$ at every temperature.

(b) By \eqref{eq:margin} the requirement is $\Delta E/kT\ge L$. If both sides are positive, it rearranges to $T\le T_0$. If both are negative, it reads $|\Delta E|/kT\le|L|$, which is $T\ge T_0$. In the remaining cases the signs decide the inequality without reference to $T$.

\begin{center}
\begin{tabular}{lll}
\hline
Activation energies & Requirement & Temperatures with $S\ge S_0$\\
\hline
$E_2>E_1$ & $S_0>A_1/A_2$ & $T\le T_0$\\
$E_2>E_1$ & $S_0\le A_1/A_2$ & all\\
$E_2<E_1$ & $S_0<A_1/A_2$ & $T\ge T_0$\\
$E_2<E_1$ & $S_0\ge A_1/A_2$ & none\\
$E_2=E_1$ & $S_0\le A_1/A_2$ & all\\
$E_2=E_1$ & $S_0>A_1/A_2$ & none\\
\hline
\end{tabular}
\end{center}

A negative value of \eqref{eq:T0} therefore has two possible meanings. For $E_2>E_1$ the requirement is exceeded at every temperature, whereas for $E_2<E_1$ it is missed at every temperature.

\subsection*{Problem 4. Locating $T_0$ from two readings}

The selectivity has the values $S_a$ and $S_b\ne S_a$ at two temperatures $T_a$ and $T_b$. Suppose that $T_0$ exists.

(a) Express $\Delta E$, $A_1/A_2$ and $T_0$ through the readings. (b) The values of $\ln S_a$ and $\ln S_b$ carry errors $\epsilon_a$ and $\epsilon_b$, each at most $\epsilon$ in magnitude, while the temperatures carry none. Find the error of $T_0$ to first order.

\paragraph{Solution.}
(a) Writing \eqref{eq:log} at both temperatures and subtracting removes the prefactor ratio, which is then recovered from either reading:
\begin{equation}
\Delta E=\frac{k\ln(S_a/S_b)}{1/T_a-1/T_b},
\qquad
\frac{A_1}{A_2}=S_a\exp\!\left(-\frac{\Delta E}{kT_a}\right).
\label{eq:two}
\end{equation}
The readings fix the difference of the activation energies but not their separate values, since adding the same amount to $E_1$ and $E_2$ leaves \eqref{eq:S} unchanged. Because $\ln S$ is linear in $1/T$, the point with $S=S_0$ divides the intervals of $\ln S$ and of $1/T$ in the same proportion $w$:
\begin{equation}
\frac{1}{T_0}=\frac{1-w}{T_a}+\frac{w}{T_b},
\qquad
w=\frac{\ln(S_0/S_a)}{\ln(S_b/S_a)}.
\label{eq:interp}
\end{equation}

(b) At the abscissa $1/T_0$, the line through the erroneous readings lies above the true line by $(1-w)\epsilon_a+w\epsilon_b$. To first order, the shift $\delta(1/T_0)$ that restores the value $\ln S_0$ obeys
\begin{equation}
\frac{\Delta E}{k}\,\delta\!\left(\frac{1}{T_0}\right)+(1-w)\epsilon_a+w\epsilon_b=0 .
\end{equation}
With $\delta(1/T_0)=-\delta T_0/T_0^2$ this becomes
\begin{equation}
\delta T_0=\frac{kT_0^2}{\Delta E}\left[(1-w)\epsilon_a+w\epsilon_b\right].
\end{equation}
If the two temperatures bracket $T_0$, then $0\le w\le1$, both weights are non-negative, and their sum is 1. The first-order error is then bounded by
\begin{equation}
|\delta T_0|\le\frac{kT_0^2}{|\Delta E|}\,\epsilon .
\label{eq:err}
\end{equation}
If $T_0$ lies outside the interval, this bound is multiplied by $|1-w|+|w|>1$.

\subsection*{Problem 5. The selectivity that a clean requires}

The thickness $d$ of the deposit varies over a part from $d_{\min}$ to $d_{\max}$. Each patch recedes independently along its normal. Solid 2 is attacked from the moment it is uncovered and is too thick to be etched through. The temperature is uniform and constant; the fluorine density is uniform over the part but may vary with time. The clean starts at $t=0$ and ends at the time $t_c$ at which it could have removed a deposit of thickness
\begin{equation}
D=(1+f)\,d_{\max},
\end{equation}
where $f>0$ is the overetch fraction. Find the largest loss of thickness of solid 2, and the selectivity that limits this loss to $\ell_0$.

\paragraph{Solution.}
A patch of initial thickness $d$ is uncovered at a time $t_d$. This time and the end of the clean are defined by
\begin{equation}
\int_0^{t_d}r_1\,dt=d,
\qquad
\int_0^{t_c}r_1\,dt=D .
\end{equation}
By Problem 2, $S$ does not depend on $n$, so at constant temperature $r_2=r_1/S$ holds with the same $S$ at every instant. The loss under this patch is
\begin{equation}
\ell(d)=\int_{t_d}^{t_c}r_2\,dt=\frac{1}{S}\int_{t_d}^{t_c}r_1\,dt=\frac{D-d}{S}.
\end{equation}
It is largest where the deposit was thinnest:
\begin{equation}
\ell_{\max}=\frac{D-d_{\min}}{S}.
\label{eq:loss}
\end{equation}
The condition $\ell_{\max}\le\ell_0$ is therefore $S\ge S_0$ with
\begin{equation}
S_0=\frac{(d_{\max}-d_{\min})+f\,d_{\max}}{\ell_0}.
\label{eq:S0}
\end{equation}
The first term in the numerator comes from the unevenness of the deposit and the second from the overetch. The history $n(t)$ has dropped out. At fixed $D$ and $T$, a change of the fluorine supply changes the duration of the clean and leaves the loss of solid 2 the same.

\subsection*{Problem 6. Selectivity against cleaning time}

Take $E_2>E_1$ and $S_0>A_1/A_2$, with the rates of Problem 1. Hold $n$ and $T_g$ constant, so that $A_1$ depends neither on time nor on the surface temperature. The clean must end within a time $t_{\max}$.

(a) Express $r_1$ as a function of $S$, and find the shortest cleaning time compatible with $S\ge S_0$. (b) Find the temperatures that satisfy both requirements. (c) Find the smallest fluorine density for which such a temperature exists.

\paragraph{Solution.}
(a) Equation \eqref{eq:S} gives $\exp(\Delta E/kT)=SA_2/A_1$. Raising this to the power $-E_1/\Delta E$ yields the Boltzmann factor of the deposit, so that
\begin{equation}
r_1=A_1\left(\frac{SA_2}{A_1}\right)^{-E_1/\Delta E}.
\label{eq:trade}
\end{equation}
The exponent is negative: selectivity gained by cooling lowers the rate. The cleaning time $t_c=D/r_1$ thus increases with $S$, and its smallest admissible value is reached at $S=S_0$, that is, at $T=T_0$:
\begin{equation}
t_{\min}=\frac{D}{A_1}\left(\frac{S_0A_2}{A_1}\right)^{E_1/\Delta E}.
\label{eq:tmin}
\end{equation}

(b) The time limit reads $(D/A_1)\exp(E_1/kT)\le t_{\max}$. Since the exponential exceeds 1, no temperature satisfies it if $A_1t_{\max}\le D$. Otherwise it is equivalent to $T\ge T_t$, where
\begin{equation}
kT_t=\frac{E_1}{\ln(A_1t_{\max}/D)}.
\label{eq:Tt}
\end{equation}
The first row of the table in Problem 3 supplies the upper limit, and the admissible window is
\begin{equation}
T_t\le T\le T_0 .
\label{eq:window}
\end{equation}
Because $t_c$ falls monotonically with $T$, this window contains a temperature if and only if $t_{\min}\le t_{\max}$.

(c) The ratio $A_1/A_2$, and with it $T_0$, is independent of $n$, whereas $A_1$ is proportional to $n$. Raising the density therefore lowers $T_t$ and leaves $T_0$ in place. Setting $t_{\min}=t_{\max}$ and inserting \eqref{eq:flux} and \eqref{eq:rate} gives
\begin{equation}
n_{\min}=\frac{\nu_1N_1D}{g_1t_{\max}}\sqrt{\frac{2\pi m}{kT_g}}
\left(\frac{S_0A_2}{A_1}\right)^{E_1/\Delta E}.
\label{eq:nmin}
\end{equation}
At this density the window shrinks to the single temperature $T_0$.

\subsection*{Problem 7. Silicon nitride over silicon dioxide in atomic fluorine}

A silicon nitride deposit (solid 1) is to be removed from silicon dioxide (solid 2). Represent the pair by the mechanism of Problem 1 with the reactions \eqref{eq:chem} and the following assumed parameters. All numerical results below belong to this model.

\begin{center}
\begin{tabular}{lccc}
\hline
Assumed parameters & $g_i$ & $E_i$ (eV) & $N_i$ ($\mathrm{cm^{-3}}$)\\
\hline
Model nitride & $0.08$ & $0.15$ & $4 \times 10^{22}$\\
Model oxide & $0.1$ & $0.25$ & $2 \times 10^{22}$\\
\hline
\end{tabular}
\end{center}

The gas has an assumed density $n=4 \times 10^{15}\ \mathrm{cm^{-3}}$ and an assumed temperature $T_g=400$ K, and the atomic mass is $m=19$ amu. The deposit is between $400$ nm and $500$ nm thick, and the overetch fraction is $f=0.2$. At most $\ell_0=20$ nm of oxide may be lost, and the clean must end within $t_{\max}=300$ s.

(a) Find the prefactors and the required selectivity. (b) Find the temperature window. (c) Tabulate the rates, the selectivity, the cleaning time and the largest oxide loss at $300$, $350$, $400$ and $500$ K. (d) Bound the first-order error of $T_0$ if it is located from readings at $300$ K and $400$ K with $\epsilon=0.05$. (e) Decide whether the permitted oxide loss can be halved within the same time limit.

\paragraph{Solution.}
(a) Equation \eqref{eq:flux} gives $\Gamma=6.68 \times 10^{19}\ \mathrm{cm^{-2}\,s^{-1}}$. With $\nu_1=\nu_2=4$, equations \eqref{eq:rate} and \eqref{eq:ratio} give
\begin{equation}
A_1=334\ \mathrm{nm/s},\qquad
A_2=835\ \mathrm{nm/s},\qquad
\frac{A_1}{A_2}=0.400.
\end{equation}
The prefactor ratio is below 1, so a selectivity above 1 in this model is due to the positive difference $\Delta E=0.100$ eV. The clean is set to remove $D=600$ nm. The oxide under the thinnest patch is exposed while a further $D-d_{\min}=200$ nm of nitride could be etched, and \eqref{eq:S0} requires $S_0=10$.

(b) Since $\Delta E>0$ and $S_0>A_1/A_2$, the temperature $T_0$ exists and is an upper limit. With $L=3.22$, equation \eqref{eq:T0} gives
\begin{equation}
kT_0=31.1\ \mathrm{meV},
\qquad
T_0=360.5\ \mathrm{K}.
\end{equation}
By \eqref{eq:tmin} the clean takes $t_{\min}=225$ s at this temperature, which is within the time limit. With $A_1t_{\max}/D=167$, equations \eqref{eq:Tt} and \eqref{eq:window} give the window
\begin{equation}
\boxed{340.1\ \mathrm{K}\le T\le 360.5\ \mathrm{K}}
\end{equation}
According to \eqref{eq:nmin}, it closes when the fluorine density falls to $n_{\min}=3.00 \times 10^{15}\ \mathrm{cm^{-3}}$.

(c) Equations \eqref{eq:rate}, \eqref{eq:S} and \eqref{eq:loss}, together with $t_c=D/r_1$, give the following values.

\begin{center}
\begin{tabular}{cccccc}
\hline
$T$ (K) & $r_1$ (nm/s) & $r_2$ (nm/s) & $S$ & $t_c$ (s) & $\ell_{\max}$ (nm)\\
\hline
300 & 1.01 & 0.0527 & 19.1 & 595 & 10.4\\
350 & 2.31 & 0.210 & 11.0 & 260 & 18.2\\
400 & 4.30 & 0.591 & 7.28 & 139 & 27.5\\
500 & 10.3 & 2.52 & 4.07 & 58.4 & 49.1\\
\hline
\end{tabular}
\end{center}

At $300$ K the oxide loss is acceptable but the clean takes too long. At $400$ K and $500$ K the clean is fast enough but removes too much oxide. At $350$ K both requirements are met.

(d) Equation \eqref{eq:interp} gives $w=0.671$, so the readings bracket $T_0$. The bound \eqref{eq:err} is then $|\delta T_0|\le 5.6$ K. This is smaller than the margin of $10.5$ K between $T_0$ and an operating temperature of $350$ K.

(e) Halving $\ell_0$ doubles the required selectivity to $S_0'=20$, and \eqref{eq:T0} lowers the upper limit to
\begin{equation}
T_0'=\frac{\Delta E}{k\,(L+\ln2)}=296.6\ \mathrm{K}.
\end{equation}
This lies below $T_t$, so at the assumed density no temperature satisfies both requirements. By \eqref{eq:tmin} the shortest cleaning time grows by the factor $2^{E_1/\Delta E}=2.83$, to $635$ s. By \eqref{eq:nmin} the smallest density grows by the same factor. The halved oxide loss is therefore attained within $300$ s if the surface is held at $T_0'$ and the fluorine density is raised to at least $8.47 \times 10^{15}\ \mathrm{cm^{-3}}$.